# Logarithmic Charge Pumping of Border Traps and the Density It Yields

**Q:** You pulse the gate of a transistor on p-type silicon with a square wave, and a direct current flows into the substrate. You divide it by the frequency \(f\) and get a charge per cycle. Why should that charge depend on \(f\) at all?

**A:** Traps at the silicon surface fill with electrons in each inversion phase and with holes in each accumulation phase. If both phases are long enough and the edges of the wave have fixed duration, these traps give the same charge every cycle. Border traps lie inside the oxide and are reached by tunnelling, so a longer phase reaches more of them. To find how many more, we need the tunnelling rate, the response of one trap to the cycle, and a sum over depth.

**Q:** Start with the rate. Elastic tunnelling conserves energy, yet your electron enters from the conduction band and leaves to the valence band. One level cannot match both.

**A:** A rigid level cannot. If it lies in the silicon gap, the gate field does not help it either, since the positive phase lowers it, away from the conduction edge. I assume that the lattice around the trap relaxes strongly. The empty level then normally lies above the conduction edge. Thermal motion brings it down to the edge, the electron crosses at equal energy, and the lattice then takes up energy as the filled level sinks below the valence edge. In accumulation, thermal motion raises the filled level to the valence edge and the electron drops into a hole. "Elastic" describes the crossing alone. The density \(N_t\) counts traps per volume that can make both transfers, with negligible back-transfer.

**Q:** And the dependence on depth?

**A:** In the barrier the carrier's wave function falls as \(e^{-\kappa x}\). The golden-rule rate contains the square of the matrix element, so it falls as \(e^{-2\kappa x}=e^{-x/\lambda}\), with

\[
\lambda=\frac{1}{2\kappa}.
\]

This is the attenuation length of probability; that of the amplitude is twice as long. The capture rates at depth \(x\) are

\[
c_n=\frac{e^{-x/\lambda_n}}{\tau_n},\qquad c_p=\frac{e^{-x/\lambda_p}}{\tau_p}.
\]

The times \(\tau_n,\tau_p\) hold everything taken as independent of depth, including carrier density and, for now, any thermal barrier.

**Q:** Where does \(\kappa\) come from?

**A:** Holes tunnel near the middle of the oxide gap, so I use a two-band dispersion, in atomic units:

\[
(E-E_c)(E-E_v)=P^2k^2 .
\]

Near \(E_c\) the second factor is the gap \(E_g\), so \(E-E_c\approx P^2k^2/E_g\). This must equal \(k^2/2m\), hence \(P^2=E_g/2m\). Inside the gap \(k=i\kappa\), and changing the sign of both sides gives

\[
\kappa^2=\frac{2m\,(E_c-E)(E-E_v)}{E_g}.
\]

**Q:** Now one trap. It may be neither full nor empty when a phase ends.

**A:** Let \(\theta\) be its occupation, \(\theta_0\) at the start of inversion and \(\theta_1\) at its end. Inversion lasts \(t_n\), accumulation \(t_p\), and the edges are much shorter than either. Then

\[
\dot\theta=c_n(1-\theta)\ \text{(inversion)},\qquad \dot\theta=-c_p\theta\ \text{(accumulation)}.
\]

With \(u=c_nt_n\) and \(v=c_pt_p\), the solutions are \(1-\theta_1=(1-\theta_0)e^{-u}\) and, in the periodic state, \(\theta_0=\theta_1e^{-v}\). Define \(a=1-e^{-u}\), \(b=1-e^{-v}\) and the swing \(\Delta=\theta_1-\theta_0\). The two solutions become

\[
\Delta=a(1-\theta_0),\qquad \Delta=b\,\theta_1 .
\]

Divide the first by \(a\), the second by \(b\), and add. The sum \(1-\theta_0+\theta_1\) is \(1+\Delta\), so

\[
\frac{\Delta}{a}+\frac{\Delta}{b}=1+\Delta
\quad\Longrightarrow\quad
\frac1\Delta=\frac1a+\frac1b-1 .
\]

**Q:** A swing in occupation is not yet a direct current.

**A:** The electrons captured in inversion number \(\int c_n(1-\theta)\,dt=\theta_1-\theta_0=\Delta\). The holes captured in accumulation number \(\int c_p\theta\,dt=\Delta\). Each cycle thus takes \(\Delta\) electrons from source and drain and recombines them with \(\Delta\) holes from the substrate. For a film of thickness \(L\), the charge per cycle and area, with the elementary charge equal to one, is

\[
Q=N_t\int_0^L\Delta\,dx .
\]

**Q:** You will now replace \(\Delta\) by a step at some depth and read off a logarithm. I would object to the step.

**A:** No step is needed. Let \(s=\ln(1/f)\). At fixed duty cycle both phases scale as \(1/f\), so \(\partial u/\partial s=u\) and \(\partial v/\partial s=v\). With subscripts for partial derivatives,

\[
\frac{dQ}{ds}=N_t\int_0^L(u\Delta_u+v\Delta_v)\,dx .
\]

Depth acts on the same variables: \(\partial u/\partial x=-u/\lambda_n\) and \(\partial v/\partial x=-v/\lambda_p\). Integrating \(-d\Delta/dx\) over the film gives

\[
\Delta(0)-\Delta(L)=\int_0^L\left(\frac{u\Delta_u}{\lambda_n}+\frac{v\Delta_v}{\lambda_p}\right)dx .
\]

If \(\lambda_n=\lambda_p=\lambda\), the two integrals differ by the factor \(\lambda\), and

\[
\frac{dQ}{d\ln(1/f)}=N_t\lambda\,[\Delta(0)-\Delta(L)] .
\]

When the first traps follow fully and the last do not respond, the bracket is one and the slope is \(N_t\lambda\). A longer phase moves the profile \(\Delta(x)\) deeper without changing its shape: each factor \(e\) in time adds one length \(\lambda\). At high frequency \(\Delta(0)\) falls below one and the slope drops. Once \(\Delta(L)\) also approaches one, the film is exhausted and \(Q\) saturates at \(N_tL\).

**Q:** Electrons and holes see different barriers, so your equality is a special case.

**A:** Yes, but the same integrals give bounds. Both \(a\) and \(b\) increase with their arguments, and \(1/\Delta\) decreases when either grows, so \(\Delta_u\) and \(\Delta_v\) are positive. Replacing both lengths in the depth integral by the longer one, then by the shorter one, gives for a thick film

\[
N_t\lambda_{\min}\Delta(0)\le\frac{dQ}{d\ln(1/f)}\le N_t\lambda_{\max}\Delta(0).
\]

**Q:** Which end does it approach?

**A:** The lower one. Take \(\lambda_p<\lambda_n\) and \(r=\lambda_n/\lambda_p>1\). Eliminating \(x\) between \(u\) and \(v\) gives \(v=v_1u^r\), where \(v_1\propto(1/f)^{1-r}\) vanishes at low frequency. I show that the electron term then drops out. Differentiating \(1/\Delta\) gives \(\Delta_u=(\Delta/a)^2e^{-u}\), and \(dx=-\lambda_n\,du/u\), so

\[
\int\frac{u\Delta_u}{\lambda_n}dx=\int_0^{u(0)}\left(\frac{\Delta}{a}\right)^2e^{-u}du .
\]

From \(1/\Delta\ge1/a\) and \(1/\Delta\ge1/b\) we have \(\Delta/a\le1\) and \(\Delta\le b\le v\). Also \(e^u\ge1+u\) gives \(a\ge u/(1+u)\). Hence \((\Delta/a)^2\le\Delta/a\le v_1u^{r-1}(1+u)\), and the integral is at most \(v_1[\Gamma(r)+\Gamma(r+1)]\), which tends to zero. The hole term must then supply all of \(\Delta(0)\to1\), so the slope tends to \(N_t\lambda_p\). Deep in the oxide the carrier with the shorter length is the slower one, and it sets how far pumping reaches. For \(\lambda_n<\lambda_p\) the roles are exchanged.

**Q:** A slope leaves the intercept open. Can you give the charge itself?

**A:** In two limits, both for a thick film. First let holes limit. Then \(\Delta\to b=1-e^{-v}\), and \(dx=-\lambda_p\,dv/v\). With \(v_0=t_p/\tau_p\gg1\), integration by parts gives

\[
\int_0^{v_0}\frac{1-e^{-v}}{v}dv=(1-e^{-v_0})\ln v_0-\int_0^{v_0}e^{-v}\ln v\,dv\to\ln v_0+\gamma,
\]

because \(\int_0^\infty e^{-v}\ln v\,dv=-\gamma\), with \(\gamma\) Euler's constant. Therefore

\[
Q\to N_t\lambda_p\left[\ln\frac{t_p}{\tau_p}+\gamma\right].
\]

The error of using \(b\) for \(\Delta\) vanishes too: \(b-\Delta=b(\Delta/a)e^{-u}\le v_1u^re^{-u}\), whose integral over depth is at most \(\lambda_nv_1\Gamma(r)\).

**Q:** And when neither carrier limits?

**A:** Take equal rates and equal phases, \(t_n=t_p=1/(2f)\). With \(q=e^{-u}\), \(1/\Delta=2/(1-q)-1\), so \(\Delta=(1-q)/(1+q)=\tanh(u/2)\). Write \(1/(1+q)=1-q/(1+q)\) and expand the last fraction:

\[
\Delta=(1-q)-\sum_{k\ge1}(-1)^{k+1}(q^k-q^{k+1}).
\]

Divide by \(u\) and integrate from zero to \(u_0=1/(2f\tau)\gg1\). The first term gives \(\ln u_0+\gamma\), as before. Each bracket is a Frullani integral:

\[
\int_0^\infty\frac{e^{-ku}-e^{-(k+1)u}}{u}du=\ln\frac{k+1}{k}.
\]

The series alternates with decreasing terms, so its remainder is smaller than the first omitted term, whose integral vanishes as \(k\) grows. We may therefore sum the integrals:

\[
\ln\frac21-\ln\frac32+\ln\frac43-\dots=\ln\left(\frac21\cdot\frac23\cdot\frac43\cdot\frac45\cdots\right)=\ln\frac\pi2,
\]

which is Wallis's product. Thus

\[
Q\to N_t\lambda\left[\ln\frac{1}{2f\tau}+\gamma-\ln\frac\pi2\right]=N_t\lambda\ln\frac{e^\gamma}{\pi f\tau}.
\]

Compared with hole limitation at the same \(\lambda\), \(\tau\) and \(f\), the charge is lower by \(N_t\lambda\ln(\pi/2)\), because now electron capture is incomplete as well. The slope is the same.

**Q:** A real high-k stack has a thin SiO2 layer under the HfO2. Which \(\lambda\) do I use?

**A:** That of the layer holding the traps. If the interlayer is free of traps and has thickness \(d\), its exponent \(d/\lambda_i\) is common to all HfO2 traps. With \(x\) measured from the start of the HfO2 and \(\tau_0\) the capture time at the silicon surface, \(\tau=\tau_0e^{d/\lambda_i}\). The intercept moves and the limiting slope does not.

**Q:** Show me numbers.

**A:** I take rough typical band data, given in full in the numerical output, with 0.8 nm of SiO2, 8 nm of HfO2, \(\tau_0=10^{-12}\) s for both carriers, \(N_t=2\times10^{18}\) cm\(^{-3}\) and equal half-periods. In HfO2 the electron level lies 1.5 eV below the conduction edge in a 5.8 eV gap, so the energy factor in \(\kappa^2\) is \(1.5\times4.3/5.8=1.11\) eV. For holes the silicon gap of 1.12 eV is added to the depth, giving \(2.62\times3.18/5.8=1.44\) eV. With mass 0.2,

\[
\lambda_n=0.207\ \text{nm},\qquad\lambda_p=0.182\ \text{nm}.
\]

Holes have \(\lambda_i=0.103\) nm in SiO2, so the interlayer lengthens their time to \(2.35\times10^{-9}\) s. At 1 kHz a phase lasts \(5\times10^{-4}\) s, and the hole-limited formula gives

\[
\frac{Q}{N_t}\approx0.182\left[\ln\frac{5\times10^{-4}}{2.35\times10^{-9}}+0.577\right]\text{nm}=2.34\ \text{nm}.
\]

Integrating the full swing gives 2.335 nm. At 1 MHz the two values are 1.081 and 1.063 nm; the formula is 1.7 % too high because electrons are not yet much faster than holes at the front.

**Q:** How would I get the density back?

**A:** The charge rises from \(2.126\times10^{11}\) to \(4.670\times10^{11}\) cm\(^{-2}\) over three decades, so

\[
\text{slope}=\frac{(4.670-2.126)\times10^{11}}{\ln1000}=3.68\times10^{10}\ \text{cm}^{-2}\ \text{per e-fold},
\]

or 0.0136 µC/cm\(^2\) per decade. Division by \(\lambda_n\) gives \(1.78\times10^{18}\) cm\(^{-3}\), and by \(\lambda_p\) \(2.02\times10^{18}\) cm\(^{-3}\). These bracket the input value. The local slope divided by \(N_t\) falls from 0.1858 nm at 1 MHz to 0.1830 nm at 1 kHz, towards \(\lambda_p\). The approach is slow because \(r\) is only 1.14, so that \(v_1\) varies as \(f^{0.14}\). The excess over \(\lambda_p\) comes from the electron integral, which contains \((\Delta/a)^2\) and so goes as \(v_1^2\) once \(v_1\) is small. Even then the excess falls only as \(f^{0.27}\).

The current still falls as the frequency is lowered from 1 MHz to 1 kHz, from 34 nA to 0.075 nA for an area of \(10^{-6}\) cm\(^2\): there is more charge per cycle, but there are fewer cycles.

**Q:** You recovered what you put in, with the \(\lambda\) you put in. What if the density is not uniform?

**A:** The measurement yields a product, so \(\lambda\) must come from elsewhere, and its relative error passes to \(N_t\). For a varying density and equal lengths, the earlier step gives

\[
\frac{dQ}{d\ln(1/f)}=\lambda\int_0^L N_t(x)\left(-\frac{d\Delta}{dx}\right)dx .
\]

The weight is positive and sits at the moving front. The slope then reports a local average of the density, and a curved plot of \(Q\) against \(\ln f\) can signal a gradient.

**Q:** You also hid the thermal barrier in \(\tau\). The field shifts deeper traps by more, so their barrier must differ.

**A:** This is the largest correction I have sized. Let \(E_R\) be the relaxation energy and \(g\) the energy released in a transfer. The lattice energies before and after it are \(E_Rz^2\) and \(E_R(z-1)^2-g\), with \(z\) the lattice coordinate. They cross where \(E_R(1-2z)=g\), so \(z=(E_R-g)/2E_R\) and the barrier is

\[
B=E_Rz^2=\frac{(E_R-g)^2}{4E_R}.
\]

Take \(E_R=2\) eV, a midgap trap, and fields of 0.5 MV/cm in HfO2 and 2.56 MV/cm in SiO2, reversed between phases. The field adds to \(g\) in both phases, and \(B\) falls from 0.191 eV at the start of the HfO2 to 0.161 eV at 2 nm.

If \(\tau_0\) stays at \(10^{-12}\) s and this barrier is added, capture at 300 K slows by about \(e^{0.191/0.0259}\approx1600\). The first traps can then no longer follow at 1 MHz, and the slope falls to 0.09 of its former value. At 1 kHz they do follow, and the slope is 1.12 times the former one. The main reason is the gradient of \(B\), about 0.015 eV/nm. Divided by \(kT\) it takes 0.6 nm\(^{-1}\) off \(1/\lambda_p=5.5\) nm\(^{-1}\), which lengthens the effective \(\lambda\) by 11 to 12 %. Two small terms in the factor nearly cancel: the slower capture acts like a higher frequency, where the electron term adds almost 2 %, and the tilt of the tunnel barriers, included here, takes off about 1 %. At 398 K the two factors are 0.52 and 1.08. All these values treat the lattice classically. With phonons of 40 meV, capture at 300 K would slow by about 800 instead of 1600, and the factor at 1 MHz would be about 0.18 instead of 0.09; the one at 1 kHz would be 1.11. The first factor depends strongly on the phonon energy: at 80 meV the two are about 0.65 and 1.08. One should therefore fit where the plot is straight, and even there the density carries this bias.

**Q:** How near is all this to a real gate stack?

**A:** The band data, interlayer and fields are of typical size, but the 8 nm film is far thicker than the roughly 2 nm of HfO2 in scaled transistors. That matters because traps also exchange electrons with the gate. With the same contact time there and the electron length, the gate is faster beyond the depth where

\[
\frac{d}{\lambda_i}+\frac{x}{\lambda_p}=\frac{L-x}{\lambda_n}.
\]

This gives 2.99 nm for the 8 nm film, beyond the 2.3 nm reached at 1 kHz. For a 2 nm film it gives about 0.2 nm, so the present logarithm would have almost no range. The analysis suits thick test films, or traps well on the channel side.

**Q:** And the smaller effects?

**A:** Tilting the tunnel barriers alone, at the same fields, changes the slope by 0.8 %. Lateral thermal motion of holes raises \(1/\lambda_p\) by about 2 % for a mass of 0.5. The pumped charge at 1 kHz produces at most 0.04 MV/cm in HfO2, against the applied 0.5. Back-transfer is suppressed by \(9\times10^{-6}\) for a level 0.3 eV from the Fermi level, but not for levels within a few \(kT\) of it. A leakage of \(10^{-6}\) A/cm\(^2\), if all of it entered the measured current, would add 0.001 µC/cm\(^2\) per cycle at 1 kHz to the pumped 0.075. At constant leakage this share grows nearly as \(1/f\), which limits how low one can go.

**Q:** Could interface traps imitate your logarithm?

**A:** They can distort it if the edges lengthen with the period, as in a triangular wave. During an edge of duration \(t\), an interface trap at energy \(\varepsilon\) from the band keeps its carrier with probability \(\exp(-\nu te^{-\varepsilon/kT})\), where \(\nu\) is the attempt rate. The boundary between lost and kept carriers is near \(\varepsilon=kT\ln(\nu t)\), and it moves by \(kT\) per e-fold of \(t\). Each cycle has two edges, one for electrons and one for holes, so the interface charge changes by about \(-2kTD_{it}\) per e-fold, with \(D_{it}\) the interface density per area and energy. For \(D_{it}=10^{11}\) cm\(^{-2}\)eV\(^{-1}\) at 300 K this is \(-5.2\times10^9\) cm\(^{-2}\), or \(-14\) % of the border-trap slope. The density would be underestimated by up to that share: in a triangular wave the part of the edge left for emission shrinks as \(t\) grows, which weakens the effect. Edges of fixed duration remove this term.

## Calculated quantities

```
INPUTS (rough typical values)
Si gap 1.12 eV; temperature 300 K
SiO2: gap 9.0 eV, offset 3.1 eV, mass 0.4 m_e, eps 3.9
HfO2: gap 5.8 eV, offset 1.5 eV, mass 0.2 m_e, eps 20.0
SiO2 thickness 0.8 nm; HfO2 thickness 8.0 nm
contact time 1e-12 s; N_t 2.0e+18 cm^-3; area 1e-06 cm2
ATTENUATION LENGTHS
HfO2: electrons 0.2069 nm, holes 0.1821 nm
SiO2: electrons 0.1082 nm, holes 0.1031 nm
first HfO2 traps: electron time 1.62e-09 s
first HfO2 traps: hole time 2.35e-09 s
PUMPED CHARGE (equal half-periods)
f Hz | depth nm | hole-limit depth nm | cm^-2 | slope/N_t nm | I nA
1e+06 | 1.063 | 1.081 | 2.126e+11 | 0.1858 | 34.057
1e+05 | 1.489 | 1.501 | 2.978e+11 | 0.1845 | 4.772
1e+04 | 1.913 | 1.920 | 3.826e+11 | 0.1836 | 0.613
1e+03 | 2.335 | 2.339 | 4.670e+11 | 0.1830 | 0.075
mean slope 3.684e+10 cm^-2 per e-fold
mean slope 8.482e+10 cm^-2 per decade
same per decade 0.01359 uC/cm2
N_t from electron length 1.780e+18 cm^-3
N_t from hole length 2.023e+18 cm^-3
NEGLECTED EFFECTS
field: HfO2 0.50 MV/cm, SiO2 2.56 MV/cm
barrier tilt: slope ratio 0.992 at 1e+06 Hz
barrier tilt: slope ratio 0.992 at 1e+03 Hz
lattice relaxation energy 2.0 eV
lattice barrier 0.191 eV at 0 nm, 0.161 eV at 2 nm
tilt + lattice barrier, 300 K, 1e+06 Hz: slope ratio 0.094
tilt + lattice barrier, 300 K, 1e+03 Hz: slope ratio 1.124
tilt + lattice barrier, 398 K, 1e+06 Hz: slope ratio 0.517
tilt + lattice barrier, 398 K, 1e+03 Hz: slope ratio 1.083
lateral motion (mass 0.5 m_e): 1/lambda up 1.88 %
gate exchange is faster beyond 2.99 nm
field of trapped charge at 1 kHz: at most 0.042 MV/cm
back-transfer ratio, level 0.3 eV from Fermi level: 9.1e-06
leakage 1e-06 A/cm2 at 1 kHz: 0.0010 uC/cm2 per cycle
pumped charge at 1 kHz: 0.0748 uC/cm2 per cycle
interface traps D_it 1e+11 cm^-2 eV^-1, edges scaled with period:
  false slope -5.17e+09 cm^-2 per e-fold (-14.0 % of border slope)
```
